# Comment on inferring work functions from Fowler-Nordheim slopes: a numerical check

```python
"""
Result under test: for cold field emission through a triangular barrier the
Fowler-Nordheim slope fixes only phi^(3/2)/gamma. Emitters with equal slopes
are told apart by the width of their total-energy distributions:
    phi = (3/2) (S / F_M) d.
Symbols (Hartree atomic units inside the program):
  phi    work function            gamma  field enhancement, F = gamma * F_M
  F_M    applied macroscopic field   F   local field at the emitting surface
  S      magnitude of the slope of ln(I/F_M^2) against 1/F_M
  B      S/F_M, the tunnelling exponent at the Fermi level
  d      energy scale of the spectrum, j ~ exp(eps/d) below the Fermi level
  eps    total energy measured from the Fermi level
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve
from scipy.special import airy, expit

pc = const.physical_constants
EV = 1.0 / pc["Hartree energy in eV"][0]
FIELD = pc["atomic unit of electric field"][0]            # V/m
BOHR = pc["atomic unit of length"][0]                     # m
J_SI = pc["atomic unit of current"][0] / BOHR**2          # A/m^2
V_PER_UM = 1e6 / FIELD
V_PER_NM = 1e9 / FIELD
b = 4 * np.sqrt(2) / 3
LN2 = np.log(2)

# ---------------- inputs ----------------
phi = {"A": 4.5 * EV, "B": 3.0 * EV}
gamma = {"A": 1000.0}
gamma["B"] = gamma["A"] * (phi["B"] / phi["A"])**1.5
area = {"A": 100.0}                                       # nm^2
area["B"] = area["A"] * (phi["A"] / phi["B"])**2
fermi_energy = 9.0 * EV                                   # band depth
applied = 5.0                                             # V/um
temperature = 300.0                                       # K
kT = const.k * temperature / const.e * EV
resolution = 0.030                                        # eV, FWHM

nodes, weights = np.polynomial.legendre.leggauss(120)
cosine, cos_weight = (nodes + 1) / 2, weights / 2


def emission_density(eps, work, field):
    """Emitted current per energy for filled states, by integrating
    velocity times transmission over directions in k-space."""
    energy = fermi_energy + np.asarray(eps)
    normal = energy[:, None] * cosine**2
    height = work + fermi_energy - normal
    trans = np.exp(-b * height**1.5 / field)
    return 2 * energy * (trans @ (cos_weight * cosine)) / (2 * np.pi**2)


def current_density(work, field, kt=0.0):
    panels = [(-5, 0)] if kt == 0 else [(-5, -.3), (-.3, .3), (.3, 1)]
    total = 0.0
    for low, high in panels:
        eps = (low + (high - low) * cosine) * EV
        occ = 1.0 if kt == 0 else expit(-eps / kt)
        total += np.sum(cos_weight * (high - low) * EV * occ
                        * emission_density(eps, work, field))
    return total


def fwhm(x, y):
    """Full width at half maximum; a sharp edge may end the grid."""
    half = y.max() / 2
    inside = np.where(y >= half)[0]
    i, j = inside[0], inside[-1]
    left = x[i-1] + (half - y[i-1]) * (x[i] - x[i-1]) / (y[i] - y[i-1])
    right = x[j]
    if j < len(x) - 1:
        right = x[j] + (half - y[j]) * (x[j+1] - x[j]) / (y[j+1] - y[j])
    return right - left


cold_grid = np.linspace(-1.5, 0, 3001)                    # eV
warm_grid = np.linspace(-1.5, 0.5, 4001)                  # eV


def cold_width(work, field):
    return fwhm(cold_grid, emission_density(cold_grid * EV, work, field))


def model_warm_width(d_ev):
    kt_ev = kT / EV
    shape = np.exp(warm_grid / d_ev) * expit(-warm_grid / kt_ev)
    return fwhm(warm_grid, shape)


# ---------------- currents and Fowler-Nordheim plots ----------------
scan = np.linspace(4, 6, 11)                              # V/um
F, d, B, S_formula = {}, {}, {}, {}
S_cold, S_warm, I_cold, heat_factor, J_cold = {}, {}, {}, {}, {}
for e in "AB":
    F[e] = gamma[e] * applied * V_PER_UM
    d[e] = F[e] / (2 * np.sqrt(2 * phi[e]))
    S_formula[e] = b * phi[e]**1.5 / gamma[e] / V_PER_UM
    B[e] = S_formula[e] / applied
    unit = J_SI * area[e] * 1e-18 * 1e9                   # nA per a.u.
    fields = gamma[e] * scan * V_PER_UM
    I_cold[e] = unit * np.array([current_density(phi[e], f) for f in fields])
    warm = unit * np.array([current_density(phi[e], f, kT) for f in fields])
    S_cold[e] = -np.polyfit(1 / scan, np.log(I_cold[e] / scan**2), 1)[0]
    S_warm[e] = -np.polyfit(1 / scan, np.log(warm / scan**2), 1)[0]
    J_cold[e] = current_density(phi[e], F[e])
    heat_factor[e] = current_density(phi[e], F[e], kT) / J_cold[e]
    assert abs(S_cold[e] / S_formula[e] - 1) < 0.015
    closed = F[e]**2 / (16 * np.pi**2 * phi[e]) * np.exp(-B[e])
    # the neglected next term of the expansion is about 2/B^2
    assert abs(J_cold[e] / closed - (1 - 1 / B[e])) < 3 / B[e]**2
    p = kT / d[e]
    assert abs(heat_factor[e] / (np.pi * p / np.sin(np.pi * p)) - 1) < 0.01
closed_ratio = J_cold["A"] / (F["A"]**2 / (16 * np.pi**2 * phi["A"])
                              * np.exp(-B["A"]))
curve_difference = np.max(np.abs(I_cold["B"] / I_cold["A"] - 1))
assert curve_difference < 1e-6
assert abs(S_cold["A"] / S_cold["B"] - 1) < 1e-6

# ---------------- spectra and recovery of the work function ----------------
w_cold, w_warm, w_blur, d_found, phi_found, gamma_found = ({} for _ in "123456")
sigma = resolution / (2 * np.sqrt(2 * LN2))
step = warm_grid[1] - warm_grid[0]
kernel_x = np.arange(-200, 201) * step
kernel = np.exp(-kernel_x**2 / (2 * sigma**2))
for e in "AB":
    w_cold[e] = cold_width(phi[e], F[e])
    predicted = d[e] / EV * LN2 * (1 - (1/3 + LN2/6) / B[e])
    assert abs(w_cold[e] / predicted - 1) < 1 / B[e]**2
    y = emission_density(warm_grid * EV, phi[e], F[e])
    y = y * expit(-warm_grid * EV / kT)
    w_warm[e] = fwhm(warm_grid, y)
    w_blur[e] = fwhm(warm_grid, np.convolve(y, kernel, mode="same"))
    d_found[e] = brentq(lambda q: model_warm_width(q) - w_warm[e], 0.06, 0.5)
    phi_found[e] = 1.5 * S_warm[e] / applied * d_found[e]
    gamma_found[e] = b * (phi_found[e]*EV)**1.5 / (S_warm[e]*V_PER_UM)
    assert abs(phi_found[e] * EV / phi[e] - 1) < 1 / B[e]
width_ratio = w_cold["A"] / w_cold["B"]
assert abs(width_ratio / (phi["A"] / phi["B"]) - 1) < 1e-4
assert abs(phi_found["A"] / phi_found["B"] * phi["B"] / phi["A"] - 1) < 0.02
w_same_field = cold_width(phi["B"], F["A"])
assert w_same_field > w_cold["A"] > w_cold["B"]
phi_misread = (S_cold["B"] * V_PER_UM * gamma["A"] / b)**(2/3) / EV


# ---------------- exact triangular barrier with a sharp metal step ---------
def airy_transmission(eps, work, field):
    k = np.sqrt(2 * (fermi_energy + eps))
    scale = (2 * field)**(1/3)
    ai, aip, bi, bip = airy(scale * (work - eps) / field)
    psi, slope = bi + 1j * ai, -scale * (bip + 1j * aip)
    incident = (psi + slope / (1j * k)) / 2
    return scale / np.pi / (k * abs(incident)**2)


airy_pref, airy_d, airy_phi = {}, {}, {}
for e in "AB":
    airy_pref[e] = airy_transmission(0, phi[e], F[e]) * np.exp(B[e])
    step_pref = (4 * np.sqrt(fermi_energy * phi[e]) / (fermi_energy + phi[e]))
    assert abs(airy_pref[e] / step_pref - 1) < 0.05
    h = 1e-3 * EV
    airy_d[e] = 2 * h / np.log(airy_transmission(h, phi[e], F[e])
                               / airy_transmission(-h, phi[e], F[e]))
    r = 1e-3
    exponent = -np.log(airy_transmission(0, phi[e], F[e] / (1 + r))
                       / airy_transmission(0, phi[e], F[e] / (1 - r))) / (2*r)
    airy_phi[e] = 1.5 * exponent * airy_d[e] / EV
    assert abs(airy_phi[e] * EV / phi[e] - 1) < 0.05


# ---------------- image force ----------------
def image_action(work, field):
    """Twice the integral of |momentum| under work - F x - 1/(4x)."""
    root = np.sqrt(work**2 - field)
    half = root / (2 * field)
    theta = nodes * np.pi / 2
    x = work / (2 * field) + half * np.sin(theta)
    values = np.sqrt(2 * field / x) * (half * np.cos(theta))**2
    return 2 * np.sum(weights * values) * np.pi / 2


def image_exponent_slope(work, field, r=1e-3):
    """d(action)/d(1/F), divided by F: the slope S over F_M."""
    return (image_action(work, field / (1 + r))
            - image_action(work, field / (1 - r))) / (2 * r)


F_M = applied * V_PER_UM
target = image_exponent_slope(phi["A"], F["A"])
gamma_img = {"A": gamma["A"]}
gamma_img["B"] = brentq(
    lambda g: image_exponent_slope(phi["B"], g * F_M) - target, 400, 700)
img_slope_gap = image_exponent_slope(phi["B"], F["B"]) / target - 1
img_d, img_tri, img_fixed, img_gain, img_J, img_gamma = ({} for _ in "123456")
for e in "AB":
    local = gamma_img[e] * F_M
    f = local / phi[e]**2
    plain = b * phi[e]**1.5 / local
    action = image_action(phi[e], local)
    assert abs(action / plain - (1 - f + f * np.log(f) / 6)) < 0.005
    h = 1e-3 * EV
    img_d[e] = 2 * h / (image_action(phi[e] + h, local)
                        - image_action(phi[e] - h, local))
    img_tri[e] = 1.5 * target * img_d[e] / EV
    img_J[e] = img_d[e]**2 * np.exp(-action) / (2 * np.pi**2) * J_SI
    d_plain = local / (2 * np.sqrt(2 * phi[e]))
    img_gain[e] = (img_d[e] / d_plain)**2 * np.exp(plain - action)

    def mismatch(u):
        work, loc = u[0] * EV, u[1] * 1000 * F_M
        q = loc / work**2
        s = 1 - q / 6
        t = 1 + q / 9 - q * np.log(q) / 18
        return [s * b * work**1.5 / loc / target - 1,
                loc / (2 * np.sqrt(2 * work) * t) / img_d[e] - 1]

    guess = [img_tri[e], b * (img_tri[e]*EV)**1.5 / target / F_M / 1000]
    solution, _, flag, _ = fsolve(mismatch, guess, full_output=True)
    assert flag == 1
    img_fixed[e], img_gamma[e] = solution[0], solution[1] * 1000
    assert abs(img_fixed[e] * EV / phi[e] - 1) < 0.02
assert img_d["A"] > 1.3 * img_d["B"]

# ---------------- output ----------------


def show(label, table, digits, unit="", factor=1.0):
    print(f"{label}: A {table['A']*factor:.{digits}f}, "
          f"B {table['B']*factor:.{digits}f} {unit}")


print(f"applied field for spectra: {applied:.1f} V/um")
print(f"applied-field scan: {scan[0]:.1f} to {scan[-1]:.1f} V/um")
print(f"band depth: {fermi_energy/EV:.1f} eV")
print(f"temperature: {temperature:.0f} K, kT = {kT/EV*1000:.2f} meV")
show("work function", phi, 2, "eV", 1 / EV)
show("field enhancement", gamma, 1)
show("emitting area", area, 1, "nm^2")
show("local field", F, 3, "V/nm", 1 / V_PER_NM)
show("slope S from formula", S_formula, 3, "V/um")
show("slope S fitted, 0 K", S_cold, 3, "V/um")
show("slope S fitted, 300 K", S_warm, 3, "V/um")
show("exponent B", B, 3)
for i in (0, 5, 10):
    print(f"current at {scan[i]:.1f} V/um, 0 K: A {I_cold['A'][i]:.5f}, "
          f"B {I_cold['B'][i]:.5f} nA")
print(f"largest relative current difference, 0 K: {curve_difference:.1e}")
print(f"full current / closed formula, both: {closed_ratio:.4f}")
print(f"work function of B if gamma of A is assumed: {phi_misread:.3f} eV")
show("energy scale d", d, 1, "meV", 1000 / EV)
show("d ln2", d, 1, "meV", 1000 * LN2 / EV)
show("FWHM, 0 K", w_cold, 1, "meV", 1000)
print(f"FWHM ratio A/B, 0 K: {width_ratio:.4f}")
print(f"FWHM of B at the local field of A, 0 K: {w_same_field*1000:.1f} meV")
show("FWHM, 300 K", w_warm, 1, "meV", 1000)
print(f"analyser resolution (FWHM): {resolution*1000:.0f} meV")
show("FWHM, 300 K with resolution", w_blur, 1, "meV", 1000)
show("thermal current factor, 300 K", heat_factor, 4)
show("d recovered from 300 K width", d_found, 1, "meV", 1000)
show("work function recovered, 300 K", phi_found, 3, "eV")
show("field enhancement recovered, 300 K", gamma_found, 1)
show("Airy transmission / exp(-B)", airy_pref, 3)
show("Airy energy scale d", airy_d, 1, "meV", 1000 / EV)
show("work function from Airy slope and d", airy_phi, 3, "eV")
print(f"image force, slope of B relative to A before retuning: "
      f"{100*img_slope_gap:.2f} %")
show("image force, enhancement for equal slopes", gamma_img, 1)
print(f"image force, common slope S: {target*applied:.3f} V/um")
show("image force, energy scale d", img_d, 1, "meV", 1000 / EV)
show("image force, current gain over triangle", img_gain, 0)
print(f"image force, current density: A {img_J['A']:.2e}, "
      f"B {img_J['B']:.2e} A/m^2")
show("image force, phi from triangular formula", img_tri, 3, "eV")
show("image force, phi from corrected equations", img_fixed, 3, "eV")
show("image force, gamma from corrected equations", img_gamma, 1)
print("tests ok")
```

Running it gives:

```
applied field for spectra: 5.0 V/um
applied-field scan: 4.0 to 6.0 V/um
band depth: 9.0 eV
temperature: 300 K, kT = 25.85 meV
work function: A 4.50, B 3.00 eV
field enhancement: A 1000.0, B 544.3 
emitting area: A 100.0, B 225.0 nm^2
local field: A 5.000, B 2.722 V/nm
slope S from formula: A 65.207, B 65.207 V/um
slope S fitted, 0 K: A 64.908, B 64.908 V/um
slope S fitted, 300 K: A 64.683, B 64.397 V/um
exponent B: A 13.041, B 13.041 
current at 4.0 V/um, 0 K: A 0.04312, B 0.04312 nA
current at 5.0 V/um, 0 K: A 1.73341, B 1.73341 nA
current at 6.0 V/um, 0 K: A 21.67240, B 21.67240 nA
largest relative current difference, 0 K: 8.7e-11
full current / closed formula, both: 0.9334
work function of B if gamma of A is assumed: 4.486 eV
energy scale d: A 230.0, B 153.4 meV
d ln2: A 159.4, B 106.3 meV
FWHM, 0 K: A 154.5, B 103.0 meV
FWHM ratio A/B, 0 K: 1.5000
FWHM of B at the local field of A, 0 K: 184.9 meV
FWHM, 300 K: A 252.6, B 196.8 meV
analyser resolution (FWHM): 30 meV
FWHM, 300 K with resolution: A 256.8, B 201.3 meV
thermal current factor, 300 K: A 1.0226, B 1.0517 
d recovered from 300 K width: A 221.2, B 147.0 meV
work function recovered, 300 K: A 4.292, B 2.839 eV
field enhancement recovered, 300 K: A 938.9, B 507.5 
Airy transmission / exp(-B): A 1.876, B 1.715 
Airy energy scale d: A 233.3, B 156.3 meV
work function from Airy slope and d: A 4.563, B 3.054 eV
image force, slope of B relative to A before retuning: -1.43 %
image force, enhancement for equal slopes: A 1000.0, B 537.1 
image force, common slope S: 61.125 V/um
image force, energy scale d: A 217.8, B 142.2 meV
image force, current gain over triangle: A 211, B 587 
image force, current density: A 3.92e+09, B 3.96e+09 A/m^2
image force, phi from triangular formula: A 3.994, B 2.608 eV
image force, phi from corrected equations: A 4.502, B 3.001 eV
image force, gamma from corrected equations: A 1003.9, B 539.4 
tests ok
```
